# Transport and quantum lifetimes for distant random donors under strong screening

## What dimensions and symmetry fix

Electrons confined to a plane are deflected by charged donors in a parallel plane at distance \(d\). Two lifetimes describe this. The quantum lifetime \(\tau_q\) is the mean time an electron stays in one plane-wave state, so every deflection counts. The transport lifetime \(\tau_t\) measures the decay of the current, so a deflection by an angle \(\theta\) counts with weight \(1-\cos\theta\).

For independent donors treated to lowest order, both rates are proportional to the donor density, which cancels from \(\tau_t/\tau_q\). There remain \(\hbar\), the mass \(m\), the Coulomb strength \(e^2/\varepsilon\), the Fermi wave vector \(k_F\) and \(d\): five quantities built from three dimensions. They form two dimensionless groups, which may be taken as \(k_Fd\) and \(q_sd\), where \(q_s=me^2/(2\pi\varepsilon\hbar^2)\) is an inverse length. If the ratio has a finite limit for \(q_sd\to\infty\), that limit depends on \(k_Fd\) alone.

Geometry and symmetry give the power in this strong-screening limit when also \(k_Fd\gg1\). The distance smooths the donor potential over a length \(d\), so the momentum transfer is of order \(\hbar/d\) and the angle of order \(1/(k_Fd)\). A deflection by \(\theta\) removes the fraction \(1-\cos\theta\approx\theta^2/2\) of the forward momentum, and the sideways parts cancel on average because left and right deflections are equally likely. Hence \(\tau_t/\tau_q\propto(k_Fd)^2\). The coefficient needs a calculation, and it is 4.

## Assumptions and theorem

1. The electrons form a sheet of zero thickness with density \(n\), one valley, spin degeneracy 2 and an isotropic parabolic band. Then \(k_F=\sqrt{2\pi n}\), and the density of states is \(D=m/(\pi\hbar^2)\).
2. The donors are singly charged and fixed, with density \(n_i\) and independent, uniformly distributed positions.
3. The permittivity \(\varepsilon\) (the full one, in SI units) is the same everywhere.
4. The temperature is far below \(E_F/k_B\), screening is linear and leaves out exchange and correlation between the electrons, and scattering is elastic and treated in the Born approximation.

**Theorem.** Under these assumptions, when both \(k_Fd\to\infty\) and \(q_sd\to\infty\),

\[
\frac{\tau_t/\tau_q}{(2k_Fd)^2}\longrightarrow 1 .
\]

The statement concerns the quotient. The difference between the ratio and its law need not vanish.

## Lemma 1: the screened potential

*For \(0<q\le 2k_F\), one donor gives the electrons a potential energy whose in-plane Fourier transform has magnitude*

\[
|U(q)|=\frac{e^2}{2\varepsilon}\,\frac{e^{-qd}}{q+q_s}.
\]

**Proof.** Put the electrons at \(z=0\) and the donor, of charge \(+e\), at \(z=d\). After a Fourier transform in the plane, Poisson's equation reads

\[
(\partial_z^2-q^2)\phi=-\frac1\varepsilon\left[e\,\delta(z-d)+\rho\,\delta(z)\right],
\]

with \(\rho\) the induced sheet charge. The decaying solution for a source \(-\delta(z-z')\) is \(e^{-q|z-z'|}/(2q)\), whose slope jumps by \(-1\) at \(z'\). Therefore

\[
\phi(0)=\frac{e\,e^{-qd}+\rho}{2\varepsilon q}.
\]

A positive potential attracts electrons. Their density rises by \(\Pi(q)\,e\phi(0)\), so \(\rho=-e^2\Pi\phi(0)\). First-order perturbation theory gives

\[
\Pi(q)=2\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} .
\]

In the second term replace \(\mathbf k+\mathbf q\) by \(-\mathbf k\); it then equals the first. With \(E=\hbar^2k^2/2m\) at zero temperature,

\[
\Pi=\frac{4}{4\pi^2}\,\frac{2m}{\hbar^2}\int_0^{k_F}\!k\,dk\;\mathrm P\!\!\int_0^{2\pi}\!\frac{d\varphi}{q^2+2kq\cos\varphi}.
\]

For \(2k<q\) the angular integral is \(2\pi/(q\sqrt{q^2-4k^2})\). For \(2k>q\) its principal value is zero: with \(t=\tan(\varphi/2)\) the integrand becomes a multiple of \(1/(t_0^2-t^2)\), whose antiderivative, proportional to \(\ln|(t_0+t)/(t_0-t)|\), vanishes at \(t=\pm\infty\), while the divergences at \(\pm t_0\) cancel. If \(q\le2k_F\), the range \(k<q/2\) is fully occupied, and

\[
\int_0^{q/2}\frac{2\pi k\,dk}{q\sqrt{q^2-4k^2}}
=\frac{2\pi}{q}\left[-\frac{\sqrt{q^2-4k^2}}4\right]_0^{q/2}=\frac\pi2 .
\]

So \(\Pi=m/(\pi\hbar^2)=D\). Inserting \(\rho=-e^2D\phi(0)\) and collecting terms,

\[
\phi(0)\left(1+\frac{e^2D}{2\varepsilon q}\right)=\frac{e\,e^{-qd}}{2\varepsilon q},
\qquad q_s=\frac{e^2D}{2\varepsilon}.
\]

Multiplication by \(-e\) gives the potential energy, which is attractive; the rates need only its magnitude. \(\square\)

Elastic scattering on the Fermi circle has \(q\le2k_F\), so the constant response covers every transfer needed here. Beyond that range it fails: a direct momentum sum at \(q=2.5k_F\) gives 0.40 of the density of states.

**Remark.** For \(q\ll q_s\) the prefactor becomes \(e^2/(2\varepsilon q_s)=1/D\), so \(|U|\to(\pi\hbar^2/m)e^{-qd}\). Charge and permittivity have dropped out. The electrons rearrange until their local Fermi energy follows the potential, and the density of states alone sets the cost.

## Lemma 2: the two rates

*With \(q=2k_F\sin(\theta/2)\),*

\[
\frac1{\tau_q}=\frac{mn_i}{\pi\hbar^3}\int_0^\pi|U(q)|^2d\theta,\qquad
\frac1{\tau_t}=\frac{mn_i}{\pi\hbar^3}\int_0^\pi|U(q)|^2(1-\cos\theta)\,d\theta .
\]

**Proof.** For \(N\) donors at positions \(\mathbf R_j\), the squared matrix element contains \(|\sum_je^{-i\mathbf q\cdot\mathbf R_j}|^2\). Its diagonal terms give \(N\). For independent uniform positions, each off-diagonal average is a product of two averages that vanish at \(\mathbf q\ne0\). The donors therefore add as rates, and the golden rule gives

\[
\frac1{\tau_q}=\frac{2\pi}{\hbar}n_i\int\frac{d^2k'}{(2\pi)^2}|U|^2\,\delta(E_{k'}-E_F).
\]

Since \(\int k'dk'\,\delta(E_{k'}-E_F)=m/\hbar^2\), the right side is \((mn_i/2\pi\hbar^3)\int_{-\pi}^{\pi}|U|^2d\theta\). The integrand is even, which gives the first formula.

For transport, let \(W(\theta)=mn_i|U|^2/(2\pi\hbar^3)\) be the rate per angle, and apply a force \(F\) along \(x\). The steady linear Boltzmann equation for the change \(g(\varphi)\) of the occupation is

\[
Fv\cos\varphi\,\frac{\partial f_0}{\partial E}=\int_{-\pi}^{\pi}W(\theta)\,[g(\varphi+\theta)-g(\varphi)]\,d\theta .
\]

Try \(g=A\cos\varphi\). In \(\cos(\varphi+\theta)=\cos\varphi\cos\theta-\sin\varphi\sin\theta\) the second term is odd in \(\theta\) and integrates to zero. The right side is \(-A\cos\varphi\int W(1-\cos\theta)d\theta=-A\cos\varphi/\tau_t\), with \(\tau_t\) as stated, so \(A=-Fv\tau_t\,\partial f_0/\partial E\).

The particle current is \(\int D\,dE\,vA/2\), where \(1/2\) is the average of \(\cos^2\varphi\). It equals \(F\tau_tDv_F^2/2=F\tau_tDE_F/m=nF\tau_t/m\). Hence the mobility is \(\mu=e\tau_t/m\). \(\square\)

## Proof of the theorem

Set \(s=\sin(\theta/2)\), so that \(d\theta=2ds/\sqrt{1-s^2}\) and \(1-\cos\theta=2s^2\). Define

\[
a=4k_Fd,\qquad x=2q_sd,\qquad t=as=2qd .
\]

Then \(q/q_s=t/x\), and \(|U|^2=D^{-2}e^{-t}(1+t/x)^{-2}\). With \(D^{-2}\) taken out, the two angular integrals are

\[
I_q=\frac2a\int_0^a\frac{e^{-t}\,dt}{(1+t/x)^2\sqrt{1-t^2/a^2}},\qquad
I_t=\frac4{a^3}\int_0^a\frac{t^2e^{-t}\,dt}{(1+t/x)^2\sqrt{1-t^2/a^2}} .
\]

Split each integral at \(t=a/2\). Below it the square root is at least \(\sqrt3/2\), so the integrands are bounded by fixed integrable functions, \(2e^{-t}/\sqrt3\) and \(2t^2e^{-t}/\sqrt3\), and the limit may be taken inside. Above it the integrals are at most \(e^{-a/2}\) and \(a^2e^{-a/2}\) times \(\int_0^adt/\sqrt{1-t^2/a^2}=\pi a/2\), which vanish as \(a\to\infty\). Since \(\int_0^\infty e^{-t}dt=1\) and \(\int_0^\infty t^2e^{-t}dt=2\),

\[
I_q\to\frac2a=\frac1{2k_Fd},\qquad I_t\to\frac8{a^3}=\frac1{(2k_Fd)^3},
\]

in the sense of quotients. Their ratio is \((2k_Fd)^2\). \(\square\)

The relevant transfers are \(q\sim1/(2d)\), so strong screening means \(q_sd\gg1\). The stronger condition \(q_s\gg2k_F\) is not needed. Multiplying by \(mn_i/(\pi\hbar^3D^2)=\pi\hbar n_i/m\) gives the limiting values

\[
\frac1{\tau_q}=\frac{\pi\hbar n_i}{2mk_Fd},\qquad
\frac1{\tau_t}=\frac{\pi\hbar n_i}{8m(k_Fd)^3},\qquad
\mu=\frac{8e(k_Fd)^3}{\pi\hbar n_i}.
\]

## Corrections and the opposite limit

**Large angles.** Let \(x\to\infty\) first and expand \((1-t^2/a^2)^{-1/2}=1+t^2/2a^2+3t^4/8a^4+\dots\). Using \(\int_0^\infty t^ke^{-t}dt=k!\),

\[
I_q=\frac2a\left(1+\frac1{a^2}+\frac9{a^4}+\dots\right),\quad
I_t=\frac8{a^3}\left(1+\frac6{a^2}+\frac{135}{a^4}+\dots\right).
\]

The inverse of the second bracket is \(1-6/a^2-99/a^4+\dots\). Multiplication gives

\[
\frac{\tau_t}{\tau_q}=\frac{a^2}4\left(1-\frac5{a^2}-\frac{96}{a^4}+\dots\right)
=(2k_Fd)^2-\frac54-\frac{24}{a^2}+\dots
\]

**Finite screening.** Now let \(a\to\infty\) at fixed \(x\). The law acquires a factor

\[
G(x)=\frac{2J_0}{J_2},\qquad J_k=\int_0^\infty\frac{t^ke^{-t}}{(1+t/x)^2}dt .
\]

Write \(w(t)=(1+t/x)^{-2}\), which falls with \(t\) while \(t^2\) rises. Thus

\[
J_2-2J_0=\tfrac12\iint[w(t)-w(t')][t^2-t'^2]e^{-t-t'}dt\,dt'<0,
\]

so \(G>1\): in this model weaker screening favours small transfers and raises the ratio. For large \(x\), \(w=1-2t/x+3t^2/x^2-\dots\), so \(J_0=1-2/x+6/x^2-\dots\) and \(J_2/2=1-6/x+36/x^2-\dots\), whose inverse is \(1+6/x+0/x^2+\dots\). Hence

\[
G=1+\frac4x-\frac6{x^2}+\dots,\qquad \frac4x=\frac2{q_sd}.
\]

At fixed \(q_s\) the relative error falls as \(1/d\), but the difference from the law grows as \((2k_Fd)^2\cdot2/(q_sd)=8k_F^2d/q_s\).

**Weak screening.** For \(x\ll1\), \(J_0\) is dominated by \(t\sim x\), where \(e^{-t}\approx1\), so \(J_0\approx\int_0^\infty(1+t/x)^{-2}dt=x\). In \(J_2\) the main range is \(t\sim1\), where \(w\approx x^2/t^2\), so \(J_2\approx x^2\). Then \(G\approx2/x=1/(q_sd)\), and for \(k_Fd\gg1\)

\[
\frac{\tau_t}{\tau_q}\approx\frac{4k_F^2d}{q_s}.
\]

The ratio is then linear in \(d\): transfers near \(q_s\) dominate the quantum rate, while transfers near \(1/d\) still dominate the transport rate. The approach to this form is slow: the true ratio exceeds it by 18% at \(q_sd=0.05\) and by 3% at \(q_sd=0.005\).

## Remarks on the assumptions

**Independent donors.** If donor positions are correlated, \(|U|^2\) is multiplied by a structure factor \(S(q)\). If \(S\propto q\) over the relevant range, the integrals 1 and 2 become \(\int te^{-t}dt=1\) and \(\int t^3e^{-t}dt=6\). The ratio drops to \(2\cdot1/6=1/3\) of the law, because small deflections are suppressed most.

**Born approximation.** For independent donors in the strong-screening limit, the variance of the potential energy is

\[
n_i\int\frac{d^2q}{(2\pi)^2}\frac{e^{-2qd}}{D^2}=\frac{n_i}{2\pi D^2}\,\frac1{4d^2}=\frac{n_i}{8\pi D^2d^2}.
\]

With \(D=n/E_F\) and \(8\pi n=(2k_F)^2\), the rms value is \(E_F\sqrt{n_i/n}/(2k_Fd)\). An electron crossing a distance \(d\) gathers a phase of about this energy times \(d/(\hbar v_F)\). Since \(E_F/(\hbar v_F)=k_F/2\), the phase is \(\tfrac14\sqrt{n_i/n}\), independent of \(d\). The quantum mean free path is \(v_F\tau_q=2k_F^2d/(\pi n_i)=4d\,n/n_i\). Both estimates favour the Born picture when \(n_i\) does not greatly exceed \(n\); greater distance alone does not improve it.

## A modulation-doped heterojunction

Take rough values typical of GaAs/AlGaAs: \(m=0.067\) free-electron masses, relative permittivity 13, \(n=n_i=3\times10^{11}\ \mathrm{cm^{-2}}\), \(d=40\) nm and 1 K. Then \(k_F=0.1373\ \mathrm{nm^{-1}}\) and \(q_s=0.1948\ \mathrm{nm^{-1}}\), so

\[
2k_Fd=2(0.1373)(40)=10.98,\qquad (2k_Fd)^2=120.6,\qquad q_sd=7.79 .
\]

The typical angle \(1/(2k_Fd)\) is \(5.2^\circ\). The limiting formulas give \(\tau_q=0.67\) ps, \(\tau_t=(2k_Fd)^2\tau_q=81\) ps and \(\mu=2.14\times10^6\ \mathrm{cm^2/Vs}\).

Keeping all angles but strong screening changes the ratio to 119.3, close to \(120.6-1.25\). Finite screening matters more: \(G=1.238\), and the full sheet model gives a ratio of 148, with \(\tau_q=0.755\) ps, \(\tau_t=112\) ps and \(\mu=2.94\times10^6\ \mathrm{cm^2/Vs}\). At fixed electron density, the quotient of this ratio and the law falls from 1.23 at 40 nm to 1.06 at 160 nm and 1.008 at 1280 nm. The difference meanwhile grows from 27 to about 990. These finite-screening values leave out exchange, which is not negligible here: the radius \(1/\sqrt{\pi n}\) of the area per electron is about one effective Bohr radius. Exchange would reduce the finite-screening correction but not change the limiting law.

The rms potential is 0.976 meV, or 9% of \(E_F=10.7\) meV. A test with 8000 random donor arrangements in squares of side \(20d\) gave 0.975 meV, and a structure factor of 1.00 at \(q=12\pi/(20d)\). The limiting quantum mean free path, 160 nm, is four times \(d\), but the potential stays correlated over about \(2d\), so the Born treatment is only marginal for the quantum lifetime: the variance of the phase gathered along a straight path, which the golden rule sets to 1 at \(4d\), is 0.62 there and reaches 1 only at \(5.7d\).

**Thickness of the electron layer.** Describe the layer by the Fang–Howard density \(\tfrac12b^3z^2e^{-bz}\), with \(z\) measured from the interface and \(b\) chosen to minimise the kinetic plus Hartree energy without depletion charge. Its centroid lies \(3/b=12.1\) nm deep. Holding \(d=40\) nm from donors to centroid leaves a spacer of 27.9 nm; using that spacer as \(d\) would give 58.6 instead of 120.6.

Thickness also weakens the screening, replacing \(q_s\) by \(q_s\langle e^{-q|z-z'|}\rangle\approx q_s(1-q\ell)\), with \(\ell=\langle|z-z'|\rangle\). The mean of the smaller depth is \(b^{-1}\int_0^\infty e^{-2u}(1+u+u^2/2)^2du=33/(16b)\), so \(\ell=2(3-33/16)/b=15/(8b)=7.6\) nm. To first order in \(q\) the donor factor stays \(e^{-qd}\), while the denominator becomes \(q_s+q(1-q_s\ell)\). Since \(q_s\ell=1.48\), it now falls with \(q\), and the correction changes sign:

\[
1+\frac{2(1-q_s\ell)}{q_sd}\approx0.88 .
\]

This predicts a ratio near 106; the full form factors give 110. These values belong to an idealised layer. The following values come from a self-consistent Hartree solution in place of the Fang–Howard form. Without depletion charge the potential flattens deep in the GaAs. With all electrons held in the lowest subband, the ratio is 114 and a second subband lies only about 5 meV above the first, below the Fermi level; letting it fill raises the spacing to about 10 meV and puts some 5% of the electrons in it. A depletion charge of \(5\times10^{10}\ \mathrm{cm^{-2}}\) raises this spacing to about 16 meV, so that one subband is occupied, and draws the centroid in to about 10 nm. With \(d\) still 40 nm, the ratio is then near 120 (the Fang–Howard form with the same depletion charge gives 115): thickness roughly cancels the finite-screening correction instead of reversing it.

**Comparison with real devices.** Good modulation-doped samples at low temperature have mobilities of order \(10^6\ \mathrm{cm^2/Vs}\) or more, and lifetime ratios well above one, so the model's values are of a plausible size. Real samples also contain impurities near the electrons, which scatter through large angles. A background of \(10^{14}\ \mathrm{cm^{-3}}\), rather high for clean growth, within 500 nm on each side adds 22% to the sheet model's transport rate but 1.5% to its quantum rate; added to the donor rates with thickness included, this sheet-model background lowers the ratio from 110 to 98. Donor charges may also have settled into a correlated pattern before freezing. A Debye–Hückel estimate, \(S=q/(q+q_0)\) with \(q_0=e^2n_i/(2\varepsilon k_BT_0)\) and \(T_0=100\) K, lowers the sheet-model ratio from 148 to 53 and its transport rate to 12% of the random value. The estimate is rough. At the distance \(1/\sqrt{\pi n_i}\) the Coulomb energy of two donors is about \(1.2\,k_BT_0\), whereas Debye–Hückel theory needs a small value. Screening of the donors by the electron sheet is also left out; included in the same estimate, it raises the ratio to about 82. Even then the shift is the largest found here, and it depends on how the sample was doped and cooled. In the limit of the theorem, a larger distance raises the mobility as \(d^3\) if \(n\) and \(n_i\) are held fixed and uncorrelated remote donors dominate. At 1 K, \(k_BT/E_F=0.008\), and an unscreened estimate with classical equipartition and a deformation potential of 8 eV puts acoustic phonons at 4% of the sheet model's donor transport rate (12% for 13.5 eV), with piezoelectric coupling left out; at this temperature the piezoelectric part is in fact the larger one, though below 1% of the donor rate. Equipartition overstates the deformation part here, because a phonon of wave vector \(2k_F\) has an energy of about \(k_B\times11\) K for a sound speed of 5.2 km/s, well above \(k_BT\). At 300 K, \(k_BT/E_F=2.4\), and the degenerate theory does not apply. The remaining values are in the numerical output.

## Calculated quantities

```
mass / free electron mass: 0.067
relative permittivity: 13
electron density: 3e+11 cm^-2
donor density: 3e+11 cm^-2
donor-sheet distance d: 40 nm
kF: 0.1373 nm^-1
Fermi energy: 10.72 meV
qs: 0.1948 nm^-1
kF d: 5.492
qs d: 7.791
2 kF d: 10.98
typical angle 1/(2 kF d): 5.217 degrees
limiting ratio (2 kF d)^2: 120.6
limiting tau_q: 0.6745 ps
limiting tau_t: 81.37 ps
limiting mobility: 2.136e+06 cm2/Vs
strong screening, all angles, ratio: 119.3
finite-screening factor G: 1.238
finite screening, all angles, ratio: 148.1
finite screening tau_q: 0.7553 ps
finite screening tau_t: 111.8 ps
finite screening mobility: 2.936e+06 cm2/Vs
d (nm) | (2 kF d)^2 | finite-screening ratio | quotient
10 | 7.5398 | 12.252 | 1.6250
20 | 30.159 | 42.275 | 1.4017
40 | 120.64 | 148.07 | 1.2274
80 | 482.55 | 540.69 | 1.1205
160 | 1930.2 | 2050.1 | 1.0621
320 | 7720.8 | 7964.4 | 1.0316
1280 | 1.2353e+05 | 1.2452e+05 | 1.0080
response/DOS at q = kF: 1
response/DOS at q = 2.5 kF: 0.4003
random-donor structure factor: 1.001
rms potential, formula: 0.9759 meV
rms potential, random donors: 0.9753 meV
rms potential / EF: 0.09105
limiting quantum mean free path: 160 nm
electron centroid from interface: 12.13 nm
donor-interface spacer at same d: 27.87 nm
law if spacer is mistaken for d: 58.58
finite-thickness ratio: 110.2
background density: 1e+14 cm^-3
background slab on each side: 500 nm
background/donor quantum rate: 0.01463
background/donor transport rate: 0.2186
ratio with thickness and background: 98.1
donor freezing temperature: 100 K
correlated-donor ratio: 52.82
correlated/random transport rate: 0.1194
temperature of use: 1 K
kT/EF at temperature of use: 0.008039
kT/EF at 300 K: 2.412
deformation phonon/donor transport rate: 0.04273
piezo/deformation coupling squared at 2 kF: 0.3502
```
